**Noodleman and Yamaguchi couplings from high-spin and broken-symmetry UHF determinants**

For H = E₀ − 2J S_A·S_B with S_A ≥ S_B, the Noodleman coupling is J_N = (E_BS − E_HS)/(4S_AS_B) and the Yamaguchi coupling is J_Y = (E_BS − E_HS)/D, where HS and BS are the UHF determinants with M = S_A + S_B and M = S_A − S_B and D = ⟨S²⟩_HS − ⟨S²⟩_BS. The denominator equals 4S_AS_B + Σ s_k² + c_HS − c_BS, with s_k the α–β overlaps of the magnetic corresponding orbitals and c = Σ(1 − σ²) over core pairs, so for equal c it runs from 4S_AS_B to 2S_B(2S_A + 1). The program asserts both formulas with explicit spin matrices, the state dependence of J_Y under a biquadratic term K(S_A·S_B)², and the expressions for ⟨S²⟩, D and the zero-overlap Clebsch–Gordan weights by expanding determinants in the full CI basis. For the Hubbard dimer it asserts the closed UHF and exact forms against numerical minimisation and diagonalisation, and the agreement of J_Y with the exact series through (t/U)⁴. For H₂ (cc-pVDZ, STO-3G) and N···H (STO-3G) it asserts J_Y = (E_lo − E_HS)/(2S_max) + r, where E_lo is the energy of the S_max − 1 component of BS and r the relaxation term of its S_max component, together with the fall of D with distance for H₂ (cc-pVDZ) and N···H; for N···H in 6-31G at 4.0 Å it asserts that c_HS and c_BS nearly cancel. The output shows D going from 2.0000 to 1.0051 for H₂ and from 3.9897 to 3.0019 for N···H. J_Y is the closer value to full CI at short distance, while J_N is closer for H₂ at 2.0 Å (J_N = −3205 and J_Y = −2925 against −3196 cm⁻¹ in cc-pVDZ) and for N···H at 1.75 Å. The near coincidence of J_N with full CI for H₂ belongs to the cc-pVDZ basis: in aug-cc-pVTZ the full CI value is −3415 cm⁻¹, while J_N and J_Y hardly move.

## Numerical verification

```python
# Heisenberg coupling from high-spin (HS, M=SA+SB) and broken-symmetry (BS, M=SA-SB)
# UHF determinants, with H = E0 - 2 J SA.SB and SA >= SB.
#   Noodleman: J_N = (E_BS - E_HS) / (4 SA SB)
#   Yamaguchi: J_Y = (E_BS - E_HS) / D,  D = <S^2>_HS - <S^2>_BS
#   D = 4 SA SB + sum_k s_k^2 + c_HS - c_BS; for equal c from 4 SA SB to 2 SB (2 SA + 1)
# s_k: alpha-beta overlaps of magnetic corresponding orbitals; c: sum(1 - sigma^2) over
# core pairs. If BS holds only spins Smax (weight w_hi) and Smax-1 (w_lo) and HS is pure:
#   J_Y = (E_lo - E_HS)/(2 Smax) + r,  r = w_hi (E_hi - E_HS)/(2 Smax w_lo).
# Determinants are expanded in the full CI basis; S^2 and H are explicit matrices there.
import numpy as np
import sympy as sp
from sympy.physics.quantum.cg import CG
from scipy.linalg import block_diag
from scipy.optimize import minimize
from scipy.constants import physical_constants
from pyscf import gto, scf
from pyscf.fci import cistring, direct_spin1, spin_op

scf.hf.MUTE_CHKFILE = True
rng = np.random.default_rng(1)
CM = physical_constants['hartree-inverse meter relationship'][0] / 100
print(f"1 Eh = {CM:.2f} cm^-1")


def ci_vector(ca, cb):
    norb = ca.shape[0]

    def minors(c):
        out = []
        for s in cistring.make_strings(range(norb), c.shape[1]):
            rows = [p for p in range(norb) if (int(s) >> p) & 1]
            out.append(np.linalg.det(c[rows, :]))
        return np.array(out)
    return np.outer(minors(ca), minors(cb)).ravel()


def op_matrix(apply_op, norb, nelec):
    na, nb = (cistring.num_strings(norb, n) for n in nelec)
    cols = [np.asarray(apply_op(e.reshape(na, nb).copy())).ravel() for e in np.eye(na * nb)]
    return np.array(cols).T


s2_cache = {}


def s2_data(norb, nelec):
    if (norb, nelec) not in s2_cache:
        m = op_matrix(lambda c: spin_op.contract_ss(c, norb, nelec), norb, nelec)
        assert np.allclose(m, m.T, atol=1e-12)
        s2_cache[(norb, nelec)] = (m,) + tuple(np.linalg.eigh(m))
    return s2_cache[(norb, nelec)]


def spin_block(norb, nelec, spin):
    _, val, vec = s2_data(norb, nelec)
    return vec[:, abs(val - spin * (spin + 1)) < 1e-8]


def random_orthogonal(n):
    return np.linalg.qr(rng.normal(size=(n, n)))[0]


# ---------- spin model ----------
def spin_matrices(s):
    m = np.arange(s, -s - 1, -1)
    up = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m).astype(complex)]


SA, SB, J, K = 1.5, 1.0, -100.0, 10.0
ma, mb = spin_matrices(SA), spin_matrices(SB)
ia, ib = np.eye(len(ma[0])), np.eye(len(mb[0]))
dot = sum(np.kron(a, b) for a, b in zip(ma, mb)).real
tot = [np.kron(a, ib) + np.kron(ia, b) for a, b in zip(ma, mb)]
S2 = sum(t @ t for t in tot).real
hs = np.kron(ia[0], ib[0])
neel = np.kron(ia[0], ib[-1])
Hheis = -2 * J * dot
ev = lambda op, v: v @ op @ v
dE = ev(Hheis, neel) - ev(Hheis, hs)
assert abs(dE / (4 * SA * SB) - J) < 1e-10
assert abs(dE / (SA + SB) ** 2 - J) > 1.0
sector = abs(np.diag(tot[2]).real - (SA - SB)) < 1e-9
for _ in range(5):
    v = rng.normal(size=len(hs)) * sector
    v /= np.linalg.norm(v)
    assert abs((ev(Hheis, v) - ev(Hheis, hs)) / (ev(S2, hs) - ev(S2, v)) - J) < 1e-8
print(f"spin model: SA={SA}, SB={SB}, J={J:.0f} cm^-1, K={K:.0f} cm^-1")
print(f" E_Neel-E_HS = {dE:.1f} cm^-1; /4SASB = {dE/(4*SA*SB):.1f}; /Smax^2 = {dE/(SA+SB)**2:.1f}")
Hbi = Hheis + K * dot @ dot
val, vec = np.linalg.eigh(S2 + 1e3 * np.diag(~sector))
pure = vec[:, 0]
assert abs(val[0] - (SA - SB) * (SA - SB + 1)) < 1e-9
jy = [(ev(Hbi, v) - ev(Hbi, hs)) / (ev(S2, hs) - ev(S2, v)) for v in (neel, pure)]
assert abs(jy[0] - jy[1]) > 1.0
print(f" with K: J_Y(Neel) = {jy[0]:.2f}, J_Y(pure S=1/2) = {jy[1]:.2f} cm^-1")

# ---------- <S^2> of determinants ----------
ca, cb = random_orthogonal(6)[:, :4], random_orthogonal(6)[:, :3]
c = ci_vector(ca, cb)
sig = np.linalg.svd(ca.T @ cb, compute_uv=False)
assert abs(c @ c - 1) < 1e-12
assert abs(ev(s2_data(6, (4, 3))[0], c) - (0.75 + np.sum(1 - sig ** 2))) < 1e-10
s2m, s2val, _ = s2_data(5, (3, 2))
s2_hs = s2val.max()
assert abs(s2_hs - (SA + SB) * (SA + SB + 1)) < 1e-10
for ov in ((0.0, 0.0), (0.3, 0.7), (1.0, 1.0)):
    q = random_orthogonal(5)
    beta = np.array([ov[k] * q[:, k] + np.sqrt(1 - ov[k] ** 2) * q[:, 3 + k] for k in range(2)]).T
    c = ci_vector(q[:, :3] @ random_orthogonal(3), beta @ random_orthogonal(2))
    D = s2_hs - ev(s2m, c)
    w = [np.sum((spin_block(5, (3, 2), s).T @ c) ** 2) for s in (0.5, 1.5, 2.5)]
    assert abs(D - (4 * SA * SB + ov[0] ** 2 + ov[1] ** 2)) < 1e-10
    if ov == (0.0, 0.0):
        h = sp.Rational(1, 2)
        cg = [float(CG(3 * h, 3 * h, 1, -1, n * h, h).doit() ** 2) for n in (1, 3, 5)]
        assert np.allclose(w, cg, atol=1e-10)
    if ov == (1.0, 1.0):
        assert abs(w[0] - 1) < 1e-10 and abs(D - 2 * SB * (2 * SA + 1)) < 1e-10
    print(f" s={ov}: <S2>_BS={ev(s2m, c):.4f} D={D:.4f} w(1/2,3/2,5/2)="
          f"{w[0]:.4f} {w[1]:.4f} {w[2]:.4f}")

# ---------- Hubbard dimer, t = 1; M=0 basis |i alpha, j beta> ----------
hop = np.array([[0., -1.], [-1., 0.]])
swap = np.eye(4)[[0, 2, 1, 3]]
S2hub = np.eye(4) - swap
trip = np.array([0, 1, -1, 0]) / np.sqrt(2)
det = lambda a: np.kron([np.cos(a[0]), np.sin(a[0])], [np.cos(a[1]), np.sin(a[1])])
print("Hubbard dimer (energies in units of t)")
for U in (1.0, 4.0, 10.0, 20.0):
    Hh = np.kron(hop, np.eye(2)) + np.kron(np.eye(2), hop) + U * np.diag([1., 0, 0, 1])
    runs = [minimize(lambda a: ev(Hh, det(a)), x0, method='Nelder-Mead',
                     options=dict(xatol=1e-10, fatol=1e-15, maxiter=3000))
            for x0 in ((0.3, 1.2), (1.0, 0.1), (-0.5, 0.9))]
    best = min(runs, key=lambda r: r.fun)
    e_t = ev(Hh, trip)
    D = ev(S2hub, trip) - ev(S2hub, det(best.x))
    jn, jyam = best.fun - e_t, (best.fun - e_t) / D
    jex = (np.linalg.eigvalsh(Hh)[0] - e_t) / 2
    s = min(1.0, 2 / U)
    assert abs(best.fun - (-2 * s + U * s * s / 2)) < 1e-9
    assert abs(D - (1 + s * s)) < 1e-6      # angles are fixed only to sqrt(machine eps)
    assert abs(jex - (U / 4 - np.sqrt(U * U / 16 + 1))) < 1e-12
    assert abs(jyam - (-1 + U / 4 if U <= 2 else -2 / U / (1 + 4 / U ** 2))) < 1e-6
    assert jyam > jex and abs(jyam - jex) < abs(jn - jex)
    print(f" U/t={U:4.0f} s={abs(np.cos(best.x[0]-best.x[1])):.4f} D={D:.4f} "
          f"J_N={jn:.5f} J_Y={jyam:.5f} J={jex:.5f}")
x = sp.symbols('x', positive=True)
ser_ex = sp.series((1 - sp.sqrt(1 + 16 * x ** 2)) / 4, x, 0, 8).removeO()
ser_y = sp.series(-2 * x ** 2 / (1 + 4 * x ** 2), x, 0, 8).removeO()
assert sp.expand(ser_y - ser_ex - 32 * x ** 6) == 0
small = sp.series(x / 4 - sp.sqrt(1 + x ** 2 / 16), x, 0, 3).removeO()
assert sp.expand(small - (-1 + x / 4) + x ** 2 / 32) == 0
print(f" J/U,   x=t/U: {ser_ex}")
print(f" J_Y/U, x=t/U: {ser_y}")
print(f" J/t,   x=U/t: {small}")


# ---------- molecules X...H ----------
def uhf(mol, dm0=None, check=False):
    mf = scf.UHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-11, 300
    mf.kernel(dm0)
    if check:
        for _ in range(5):
            e_old = mf.e_tot
            mf.kernel(mf.make_rdm1(mf.stability()[0], mf.mo_occ))
            if abs(mf.e_tot - e_old) < 1e-8:
                break
        else:
            raise AssertionError("no stable BS solution")
    assert mf.converged
    return mf


def occupied(mf, shalf):
    return [shalf @ mf.mo_coeff[k][:, mf.mo_occ[k] > 0.5] for k in (0, 1)]


def pair(sym, two_sa, basis, R, with_ci=True):
    sa, smax = two_sa / 2, two_sa / 2 + 0.5
    atom = lambda z, n: np.asarray(uhf(gto.M(atom=f'{z} 0 0 0', basis=basis, spin=n,
                                             verbose=0)).make_rdm1())
    dx, dh = atom(sym, two_sa), atom('H', 1)[0]
    mk = lambda n: gto.M(atom=f'{sym} 0 0 0; H 0 0 {R}', basis=basis, spin=n, verbose=0)
    mol_hs, mol = mk(two_sa + 1), mk(two_sa - 1)
    mhs = uhf(mol_hs, np.array([block_diag(dx[0], dh), block_diag(dx[1], 0 * dh)]))
    mbs = uhf(mol, np.array([block_diag(dx[0], 0 * dh), block_diag(dx[1], dh)]), True)
    lam, u = np.linalg.eigh(mol.intor('int1e_ovlp'))
    shalf, X = u * np.sqrt(lam) @ u.T, u / np.sqrt(lam) @ u.T
    ha, hb = occupied(mhs, shalf)
    ba, bb = occupied(mbs, shalf)
    sig = np.linalg.svd(ba.T @ bb, compute_uv=False)
    r = dict(e_hs=mhs.e_tot, e_bs=mbs.e_tot, s=sig[-1], c_bs=np.sum(1 - sig[:-1] ** 2),
             c_hs=np.sum(1 - np.linalg.svd(ha.T @ hb, compute_uv=False) ** 2) if hb.size else 0.0,
             s2_hs=mhs.spin_square()[0], s2_bs=mbs.spin_square()[0])
    if with_ci:
        n, ne = mol.nao, tuple(mol.nelec)
        eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), X, X, X, X, optimize=True)
        h2 = direct_spin1.absorb_h1e(X @ mbs.get_hcore() @ X, eri, n, ne, .5)
        H = op_matrix(lambda c: direct_spin1.contract_2e(h2, c, n, ne), n, ne)
        H += mol.energy_nuc() * np.eye(len(H))
        c = ci_vector(ba, bb)
        assert abs(ev(H, c) - r['e_bs']) < 1e-8
        r['s2_bs'] = ev(s2_data(n, ne)[0], c)
        lo, hi = spin_block(n, ne, smax - 1), spin_block(n, ne, smax)
        assert lo.shape[1] + hi.shape[1] == len(H) and abs(r['c_hs']) < 1e-9
        clo, chi = lo @ (lo.T @ c), hi @ (hi.T @ c)
        r['w_lo'], r['w_hi'] = clo @ clo, chi @ chi
        r['e_lo'] = ev(H, clo) / r['w_lo']
        r['rel'] = (ev(H, chi) - r['w_hi'] * r['e_hs']) / (2 * smax * r['w_lo'])
        r['f_lo'] = np.linalg.eigvalsh(lo.T @ H @ lo)[0]
        r['f_hi'] = np.linalg.eigvalsh(hi.T @ H @ hi)[0]
        r['jf'] = (r['f_lo'] - r['f_hi']) / (2 * smax)
    r['D'] = r['s2_hs'] - r['s2_bs']
    assert abs(r['D'] - (2 * sa + r['s'] ** 2 + r['c_hs'] - r['c_bs'])) < 1e-8
    r['jn'] = (r['e_bs'] - r['e_hs']) / (2 * sa)
    r['jy'] = (r['e_bs'] - r['e_hs']) / r['D']
    if with_ci:
        r['jp'] = (r['e_lo'] - r['e_hs']) / (2 * smax)
        assert abs(r['D'] - 2 * smax * r['w_lo']) < 1e-8
        assert abs(r['jy'] - (r['jp'] + r['rel'])) < 1e-8
    return r


def show(R, r):
    print(f" R={R} A: E_HS={r['e_hs']:.6f} E_BS={r['e_bs']:.6f} E_lo={r['e_lo']:.6f} Eh")
    print(f"  FCI: E(Smax-1)={r['f_lo']:.6f} E(Smax)={r['f_hi']:.6f} Eh")
    print(f"  s={r['s']:.4f} c_BS={r['c_bs']:.5f} <S2>_BS={r['s2_bs']:.4f} "
          f"D={r['D']:.4f} w_lo={r['w_lo']:.4f}")
    print(f"  J_N={r['jn']*CM:.1f} J_Y={r['jy']*CM:.1f} (r={r['rel']*CM:.1f}) "
          f"J_FCI={r['jf']*CM:.1f} cm^-1")


print("H2, UHF and FCI, cc-pVDZ")
h2res = []
for R in (0.75, 1.5, 2.0, 3.0):
    r = pair('H', 1, 'cc-pvdz', R)
    assert abs(r['w_lo'] - (1 + r['s'] ** 2) / 2) < 1e-9
    assert r['rel'] > -1e-9 and 1 <= r['D'] <= 2 + 1e-9
    h2res.append(r)
    show(R, r)
assert abs(h2res[0]['D'] - 2) < 1e-6 and h2res[-1]['D'] < 1.05
assert all(a['D'] > b['D'] for a, b in zip(h2res, h2res[1:]))
assert abs(h2res[0]['jy'] - h2res[0]['jf']) < abs(h2res[0]['jn'] - h2res[0]['jf'])
assert h2res[1]['rel'] > 1e-6
r = pair('H', 1, 'sto-3g', 1.5)
assert abs(r['rel']) < 1e-9 and r['s'] < 0.95
print(f"H2 STO-3G R=1.5 A: s={r['s']:.4f}, |r|={abs(r['rel'])*CM:.4f} cm^-1")

print("N...H (SA=3/2, SB=1/2), UHF and FCI, STO-3G")
nh = []
for R in (1.0, 1.75, 3.0):
    nh.append(pair('N', 3, 'sto-3g', R))
    show(R, nh[-1])
assert abs(nh[0]['D'] - 4) < 0.1 and abs(nh[-1]['D'] - 3) < 0.05
assert nh[0]['D'] > nh[1]['D'] > nh[2]['D']
assert abs(nh[0]['jy'] - nh[0]['jf']) < abs(nh[0]['jn'] - nh[0]['jf'])
r = pair('N', 3, '6-31g', 4.0, with_ci=False)
assert r['c_hs'] > 1e-3 and abs(r['c_hs'] - r['c_bs']) < 0.1 * r['c_hs']
print(f"N...H UHF/6-31G R=4.0 A: <S2>_HS={r['s2_hs']:.5f} <S2>_BS={r['s2_bs']:.5f}")
print(f"  c_HS={r['c_hs']:.5f} c_BS={r['c_bs']:.5f} s^2={r['s']**2:.5f} D={r['D']:.5f}")
print("tests ok")
```

It prints:

```
1 Eh = 219474.63 cm^-1
spin model: SA=1.5, SB=1.0, J=-100 cm^-1, K=10 cm^-1
 E_Neel-E_HS = -600.0 cm^-1; /4SASB = -100.0; /Smax^2 = -96.0
 with K: J_Y(Neel) = -97.50, J_Y(pure S=1/2) = -95.00 cm^-1
 s=(0.0, 0.0): <S2>_BS=2.7500 D=6.0000 w(1/2,3/2,5/2)=0.5000 0.4000 0.1000
 s=(0.3, 0.7): <S2>_BS=2.1700 D=6.5800 w(1/2,3/2,5/2)=0.6040 0.3496 0.0464
 s=(1.0, 1.0): <S2>_BS=0.7500 D=8.0000 w(1/2,3/2,5/2)=1.0000 0.0000 0.0000
Hubbard dimer (energies in units of t)
 U/t=   1 s=1.0000 D=2.0000 J_N=-1.50000 J_Y=-0.75000 J=-0.78078
 U/t=   4 s=0.5000 D=1.2500 J_N=-0.50000 J_Y=-0.40000 J=-0.41421
 U/t=  10 s=0.2000 D=1.0400 J_N=-0.20000 J_Y=-0.19231 J=-0.19258
 U/t=  20 s=0.1000 D=1.0100 J_N=-0.10000 J_Y=-0.09901 J=-0.09902
 J/U,   x=t/U: -64*x**6 + 8*x**4 - 2*x**2
 J_Y/U, x=t/U: -32*x**6 + 8*x**4 - 2*x**2
 J/t,   x=U/t: -x**2/32 + x/4 - 1
H2, UHF and FCI, cc-pVDZ
 R=0.75 A: E_HS=-0.771962 E_BS=-1.128743 E_lo=-1.128743 Eh
  FCI: E(Smax-1)=-1.163594 E(Smax)=-0.776162 Eh
  s=1.0000 c_BS=0.00000 <S2>_BS=0.0000 D=2.0000 w_lo=1.0000
  J_N=-78304.5 J_Y=-39152.2 (r=0.0) J_FCI=-42515.7 cm^-1
 R=1.5 A: E_HS=-0.961010 E_BS=-1.021378 E_lo=-1.048207 Eh
  FCI: E(Smax-1)=-1.061535 E(Smax)=-0.962149 Eh
  s=0.6461 c_BS=0.00000 <S2>_BS=0.5825 D=1.4175 w_lo=0.7087
  J_N=-13249.4 J_Y=-9347.1 (r=221.6) J_FCI=-10906.3 cm^-1
 R=2.0 A: E_HS=-0.988182 E_BS=-1.002784 E_lo=-1.015619 Eh
  FCI: E(Smax-1)=-1.017594 E(Smax)=-0.988471 Eh
  s=0.3095 c_BS=0.00000 <S2>_BS=0.9042 D=1.0958 w_lo=0.5479
  J_N=-3204.7 J_Y=-2924.6 (r=86.2) J_FCI=-3195.9 cm^-1
 R=3.0 A: E_HS=-0.997979 E_BS=-0.998721 E_lo=-0.999484 Eh
  FCI: E(Smax-1)=-0.999551 E(Smax)=-0.998001 Eh
  s=0.0716 c_BS=0.00000 <S2>_BS=0.9949 D=1.0051 w_lo=0.5026
  J_N=-162.9 J_Y=-162.1 (r=3.1) J_FCI=-170.1 cm^-1
H2 STO-3G R=1.5 A: s=0.5524, |r|=0.0000 cm^-1
N...H (SA=3/2, SB=1/2), UHF and FCI, STO-3G
 R=1.0 A: E_HS=-53.763235 E_BS=-54.257304 E_lo=-54.259495 Eh
  FCI: E(Smax-1)=-54.278356 E(Smax)=-53.763236 Eh
  s=0.9948 c_BS=0.00000 <S2>_BS=2.0103 D=3.9897 w_lo=0.9974
  J_N=-36145.2 J_Y=-27178.8 (r=50.3) J_FCI=-28263.9 cm^-1
 R=1.75 A: E_HS=-54.145549 E_BS=-54.193007 E_lo=-54.205101 Eh
  FCI: E(Smax-1)=-54.214341 E(Smax)=-54.145550 Eh
  s=0.4673 c_BS=0.00000 <S2>_BS=2.7816 D=3.2184 w_lo=0.8046
  J_N=-3471.9 J_Y=-3236.3 (r=31.2) J_FCI=-3774.5 cm^-1
 R=3.0 A: E_HS=-54.185256 E_BS=-54.185712 E_lo=-54.185868 Eh
  FCI: E(Smax-1)=-54.185883 E(Smax)=-54.185256 Eh
  s=0.0430 c_BS=0.00000 <S2>_BS=2.9981 D=3.0019 w_lo=0.7505
  J_N=-33.3 J_Y=-33.3 (r=0.3) J_FCI=-34.4 cm^-1
N...H UHF/6-31G R=4.0 A: <S2>_HS=6.00460 <S2>_BS=3.00442
  c_HS=0.00460 c_BS=0.00459 s^2=0.00018 D=3.00018
tests ok
```
